**Implicit and unrolled differentiation of the RHF polarizability of NH3**

The program shows that differentiating the fixed point \(P=\Pi(F(P,f))\) gives the CPHF equations; \(P\) is the occupied projector, \(F\) the Fock matrix, \(f\) the field and \(\Pi\) the projector on the lowest eigenvectors. In the code the field is called E and the damping \(\beta\) is called `MIX`. It asserts that the implicit forward response equals the CPHF solution, that the reverse solution gives the same response density, and that \(\alpha_{xx}\) and \(\alpha_{zz}\) agree with finite-field dipoles and energies from separate SCF runs. It also asserts that forward and reverse unrolling agree with finite differences of the truncated program, and that the tangent iteration at the converged density follows its spectral formula. For RHF/6-31++G** the output gives \(\alpha_{xx}=10.0637\) and \(\alpha_{zz}=9.8885\) a.u. To reach an error of at most \(10^{-6}\) a.u., the program performs 24 response builds in implicit forward mode, 27 in implicit reverse mode and 84 in either unrolled mode. Three of the 84 are superfluous, because they act on a zero tangent (forward) or give an adjoint that is never used (reverse), so 81 would suffice. For the occupied \(e\) pair, the program asserts that eigenvector differentiation breaks down at zero field and that, in a transverse field \(f_0=10^{-5}\) a.u., the orbital rotation rate lies within 2% of \(1/(2f_0)\) while \(\alpha_{yy}\) stays within 0.01 a.u. of its zero-field value.

## Numerical verification

```python
"""
Result under test: differentiating the RHF fixed point P = Pi(F(P, E)) gives
the coupled-perturbed Hartree-Fock (CPHF) equations and the polarizability
alpha; forward, reverse and unrolled differentiation are compared for NH3.

Symbols (atomic units, orthonormalised basis):
  P      projector on the occupied orbitals; the electron density matrix is 2P
  F      Fock matrix h + E.r + G[P], with G[P] = 2J[P] - K[P]
  Pi     projector on the lowest n_occ eigenvectors of its argument
  MIX    damping: P_new = (1 - MIX) P + MIX Pi(F(P))
  alpha  d(dipole)/d(field), dipole = -2 tr(r P) + nuclear constant
Tangent and adjoint rules are written out explicitly.
"""
import numpy as np
from scipy import constants
from pyscf import gto, scf

MIX = 0.8
TARGET = 1e-6          # common error in alpha for the cost comparison
BOHR = constants.physical_constants["Bohr radius"][0] * 1e10   # in angstrom

# ---------------------------------------------------------------- molecule
bond, angle = 1.01, 107.0                      # angstrom, degree
ring = 2 * bond * np.sin(np.radians(angle) / 2) / np.sqrt(3)
height = np.sqrt(bond**2 - ring**2)
atoms = [("N", (0.0, 0.0, 0.0))]
for turn in (0, 1, 2):
    phi = 2 * np.pi * turn / 3
    atoms.append(("H", (ring * np.cos(phi) / BOHR, ring * np.sin(phi) / BOHR,
                        -height / BOHR)))
mol = gto.M(atom=atoms, basis="6-31++g**", unit="Bohr", verbose=0)
n = mol.nao
n_occ = mol.nelectron // 2

overlap = mol.intor("int1e_ovlp")
s_val, s_vec = np.linalg.eigh(overlap)
s_inv_half = (s_vec / np.sqrt(s_val)) @ s_vec.T
s_half = (s_vec * np.sqrt(s_val)) @ s_vec.T
h_ao = scf.hf.get_hcore(mol)
r_ao = mol.intor("int1e_r")
h = s_inv_half @ h_ao @ s_inv_half
r = np.array([s_inv_half @ m @ s_inv_half for m in r_ao])
eri = np.einsum("pqrs,pi,qj,rk,sl->ijkl", mol.intor("int2e"), s_inv_half,
                s_inv_half, s_inv_half, s_inv_half, optimize=True)
g_matrix = (2 * eri - eri.transpose(0, 2, 1, 3)).reshape(n * n, n * n)
builds = 0


def two_electron(density):
    """G[density]; every call is counted as one two-electron build."""
    global builds
    builds += 1
    return (g_matrix @ density.ravel()).reshape(n, n)


def projector(fock):
    e, c = np.linalg.eigh(fock)
    return c[:, :n_occ] @ c[:, :n_occ].T, e, c


def d_projector(e, c, x):
    """Derivative of the projector: only occupied-virtual gaps occur."""
    x_mo = c.T @ x @ c
    y = np.zeros((n, n))
    y[n_occ:, :n_occ] = x_mo[n_occ:, :n_occ] / (e[None, :n_occ]
                                                - e[n_occ:, None])
    return c @ (y + y.T) @ c.T


guess = np.asarray(scf.RHF(mol).get_init_guess(key="minao"))
p_start = s_half @ guess @ s_half / 2


def run_steps(one_body, steps):
    p = p_start
    for _ in range(steps):
        p = (1 - MIX) * p + MIX * projector(one_body + two_electron(p))[0]
    return p


def converge(one_body):
    p = p_start
    for step in range(1, 501):
        new = (1 - MIX) * p + MIX * projector(one_body + two_electron(p))[0]
        change = np.max(np.abs(new - p))
        p = new
        if change < 1e-12:
            _, e, c = projector(one_body + two_electron(p))
            return p, e, c, step
    raise RuntimeError("SCF iteration did not converge")


def dipole(p):
    return -2 * np.einsum("apq,pq->a", r, p)


def alpha_from(tangents):
    return -2 * np.einsum("apq,cpq->ac", r, np.array(tangents))


def slope(function, step):
    """Five-point first derivative at zero."""
    return (function(-2 * step) - 8 * function(-step) + 8 * function(step)
            - function(2 * step)) / (12 * step)


def krylov_history(apply, rhs, steps):
    """Minimal-residual approximations after 1, 2, ..., steps applications."""
    b = rhs.ravel()
    basis, images, history = [b / np.linalg.norm(b)], [], []
    for _ in range(steps):
        images.append(apply(basis[-1].reshape(n, n)).ravel())
        coef = np.linalg.lstsq(np.array(images).T, b, rcond=None)[0]
        history.append((coef @ np.array(basis)).reshape(n, n))
        new = images[-1].copy()
        for _ in range(2):
            for q in basis:
                new -= (q @ new) * q
        basis.append(new / np.linalg.norm(new))
    return history


def implicit_forward(e, c, source, steps):
    return krylov_history(lambda t: t - d_projector(e, c, two_electron(t)),
                          d_projector(e, c, source), steps)


def implicit_reverse(e, c, seed, steps):
    return krylov_history(lambda w: w - two_electron(d_projector(e, c, w)),
                          seed, steps)


def forward_unroll(steps):
    p, tangents = p_start, [np.zeros((n, n))] * 3
    alphas, tape, densities = [], [], []
    for _ in range(steps):
        new, e, c = projector(h + two_electron(p))
        tape.append((e, c))
        tangents = [(1 - MIX) * t + MIX * d_projector(e, c, x + two_electron(t))
                    for x, t in zip(r, tangents)]
        p = (1 - MIX) * p + MIX * new
        alphas.append(alpha_from(tangents))
        densities.append(p)
    return alphas, tape, densities


def reverse_unroll(tape):
    result = np.zeros((3, 3))
    for a in range(3):
        w = -2 * r[a]
        for e, c in reversed(tape):
            y = d_projector(e, c, w)
            result[a] += MIX * np.einsum("cpq,pq->c", r, y)
            w = (1 - MIX) * w + MIX * two_electron(y)
    return result


def steps_needed(alphas, reference):
    errors = np.array([np.max(np.abs(a - reference)) for a in alphas])
    bad = np.nonzero(errors > TARGET)[0]
    count = int(bad[-1]) + 2 if len(bad) else 1
    assert count <= len(alphas), "target not reached"
    return count


# ------------------------------------------- converged state and CPHF matrix
p_conv, eps, orb, scf_steps = converge(h)
energy = np.sum(p_conv * (2 * h + two_electron(p_conv))) + mol.energy_nuc()
mo = np.einsum("pqrs,pi,qj,rk,sl->ijkl", eri, orb, orb, orb, orb, optimize=True)
o, v = slice(0, n_occ), slice(n_occ, n)
coupling = (4 * mo[v, o, v, o] - mo[v, v, o, o].transpose(0, 2, 1, 3)
            - mo[v, o, v, o].transpose(0, 3, 2, 1))
gaps = (eps[v, None] - eps[None, o]).ravel()
n_ov = gaps.size
coupling = coupling.reshape(n_ov, n_ov)
r_ov = np.array([(orb.T @ m @ orb)[v, o].ravel() for m in r])
u_cphf = np.linalg.solve(np.diag(gaps) + coupling, -r_ov.T).T
alpha_cphf = -4 * r_ov @ u_cphf.T
assert np.linalg.eigvalsh(np.diag(gaps) + coupling)[0] > 0
assert abs(alpha_cphf[0, 0] - alpha_cphf[1, 1]) < 1e-7

# ------------------------------ finite fields with separate SCF calculations
def finite_field_scf(axis, strength):
    mf = scf.RHF(mol)
    mf.verbose = 0
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-12, 1e-8, 100
    h_field = h_ao + strength * r_ao[axis]
    mf.get_hcore = lambda *args: h_field
    mf.kernel()
    assert mf.converged
    return mf.e_tot, -np.sum(mf.make_rdm1() * r_ao[axis])


F_STEP = 0.002
e_zero = finite_field_scf(0, 0.0)[0]
assert abs(e_zero - energy) < 1e-8
alpha_dip, alpha_en = {}, {}
for axis in (0, 2):
    data = {k: finite_field_scf(axis, k * F_STEP) for k in (-2, -1, 1, 2)}
    alpha_dip[axis] = (data[-2][1] - 8 * data[-1][1] + 8 * data[1][1]
                       - data[2][1]) / (12 * F_STEP)
    alpha_en[axis] = -(-data[-2][0] + 16 * data[-1][0] - 30 * e_zero
                       + 16 * data[1][0] - data[2][0]) / (12 * F_STEP**2)
    assert abs(alpha_dip[axis] - alpha_cphf[axis, axis]) < 2e-4
    assert abs(alpha_en[axis] - alpha_cphf[axis, axis]) < 1e-3

# -------------------------------------- implicit forward and reverse solves
KRYLOV = 30
fwd = [implicit_forward(eps, orb, x, KRYLOV) for x in r]
rev = [implicit_reverse(eps, orb, -2 * x, KRYLOV) for x in r]
response = [history[-1] for history in fwd]
for c_axis in range(3):
    u_implicit = (orb.T @ response[c_axis] @ orb)[v, o].ravel()
    assert np.max(np.abs(u_implicit - u_cphf[c_axis])) < 1e-8
    weighted = d_projector(eps, orb, rev[c_axis][-1])
    assert np.max(np.abs(weighted + 2 * response[c_axis])) < 1e-7
alphas_fwd = [alpha_from([fwd[a][k] for a in range(3)]) for k in range(KRYLOV)]
alphas_rev = [np.array([[np.sum(d_projector(eps, orb, rev[a][k]) * r[b])
                         for b in range(3)] for a in range(3)])
              for k in range(KRYLOV)]
m_fwd = steps_needed(alphas_fwd, alpha_cphf)
m_rev = steps_needed(alphas_rev, alpha_cphf)
builds = 0
for x in r:
    implicit_forward(eps, orb, x, m_fwd)
builds_fwd = builds
builds = 0
for x in r:
    implicit_reverse(eps, orb, -2 * x, m_rev)
builds_rev = builds

# One reverse solve gives the slope of the z dipole for any change of h.
rng = np.random.default_rng(4)
change_h = rng.normal(size=(n, n))
change_h += change_h.T
change_h /= np.linalg.norm(change_h)
slope_reverse = np.sum(d_projector(eps, orb, rev[2][-1]) * change_h)
slope_fd = slope(lambda t: dipole(converge(h + t * change_h)[0])[2], 1e-3)
assert abs(slope_reverse - slope_fd) < 1e-5

# --------------------------------------------------- unrolled differentiation
alphas_unr, tape, densities = forward_unroll(100)
k_unr = steps_needed(alphas_unr, alpha_cphf)
SHORT = 6
short_reverse = reverse_unroll(tape[:SHORT])
assert np.max(np.abs(short_reverse - alphas_unr[SHORT - 1])) < 1e-9
short_fd = {}
for axis in (0, 2):
    short_fd[axis] = slope(
        lambda t: dipole(run_steps(h + t * r[axis], SHORT))[axis], 1e-3)
    assert abs(short_fd[axis] - short_reverse[axis, axis]) < 1e-5
builds = 0
forward_unroll(k_unr)
builds_unr_fwd = builds - k_unr            # without the SCF's own builds
builds = 0
alpha_unr_rev = reverse_unroll(tape[:k_unr])
builds_unr_rev = builds
assert np.max(np.abs(alpha_unr_rev - alpha_cphf)) < 2 * TARGET
tape_numbers = sum(e.size + c.size for e, c in tape[:k_unr])

# Tangent iteration at the converged density against its spectral formula.
scaled = -coupling / np.sqrt(np.outer(gaps, gaps))
j_val, j_vec = np.linalg.eigh(scaled)
factor = 1 - MIX + MIX * j_val
frozen, tangents = [], [np.zeros((n, n))] * 3
for _ in range(100):
    tangents = [(1 - MIX) * t + MIX * d_projector(eps, orb, x + two_electron(t))
                for x, t in zip(r, tangents)]
    frozen.append(alpha_from(tangents))
k_frozen = steps_needed(frozen, alpha_cphf)
radius, uncoupled = {}, {}
for axis in (0, 2):
    weight = (j_vec.T @ (r_ov[axis] / np.sqrt(gaps)))**2
    for k in (1, 5, 12):
        spectral = 4 * np.sum(weight * (1 - factor**k) / (1 - j_val))
        assert abs(spectral - frozen[k - 1][axis, axis]) < 1e-8
    seen = weight > 1e-10 * weight.sum()
    radius[axis] = np.max(np.abs(factor[seen]))
    uncoupled[axis] = 4 * weight.sum()
    assert radius[axis] < 1

# ---------------------------------------------------------------- degeneracy
pair = int(np.argmin(np.diff(eps[:n_occ])))
pair_gap = eps[pair + 1] - eps[pair]
assert pair_gap < 1e-9


def eigenvector_rotation(e, c, fock_slope):
    """Orbital mixing per unit field, dividing by every energy difference."""
    difference = e[None, :] - e[:, None]
    np.fill_diagonal(difference, np.inf)
    with np.errstate(all="ignore"):
        return (c.T @ fock_slope @ c) / difference


naive_rotation, naive_error = [], []
for axis in (0, 1):
    f_slope = r[axis] + two_electron(response[axis])
    x_rot = eigenvector_rotation(eps, orb, f_slope)
    naive_rotation.append(abs(x_rot[pair, pair + 1]))
    with np.errstate(all="ignore"):
        half = (orb @ x_rot)[:, :n_occ] @ orb[:, :n_occ].T
        naive_error.append(np.max(np.abs(half + half.T - response[axis])))
    if axis == 0:
        block = (orb.T @ f_slope @ orb)[pair:pair + 2, pair:pair + 2]
        split = np.linalg.eigvalsh(block)
        split_rate = split[1] - split[0]
assert not np.nanmax(naive_rotation) < 1e8
assert not np.max(naive_error) < 1e-9

lifted = []
for bias in (1e-3, 1e-5):
    _, e_b, c_b, _ = converge(h + bias * r[0])
    t_y = implicit_forward(e_b, c_b, r[1], KRYLOV)[-1]
    x_rot = eigenvector_rotation(e_b, c_b, r[1] + two_electron(t_y))
    lifted.append((bias, e_b[pair + 1] - e_b[pair],
                   abs(x_rot[pair, pair + 1]), -2 * np.sum(r[1] * t_y)))
bias, gap_b, rot_b, alpha_b = lifted[-1]
assert abs(gap_b / bias / split_rate - 1) < 0.02
assert abs(rot_b * 2 * bias - 1) < 0.02
assert abs(alpha_b - alpha_cphf[1, 1]) < 1e-2

# -------------------------------------------------------------------- output
iso = np.trace(alpha_cphf) / 3
print(f"N-H bond {bond:.2f} angstrom; H-N-H angle {angle:.1f} degree")
print(f"basis functions {n}; occupied {n_occ}; occ-virt pairs {n_ov}")
print(f"damping MIX {MIX}; SCF steps to 1e-12: {scf_steps}")
print(f"RHF energy {energy:.6f} hartree")
print(f"HOMO-LUMO gap {eps[n_occ] - eps[n_occ - 1]:.5f} hartree")
for axis, name in ((0, "xx"), (2, "zz")):
    print(f"alpha_{name} uncoupled {uncoupled[axis]:.5f} a.u.")
    print(f"alpha_{name} CPHF {alpha_cphf[axis, axis]:.6f} a.u.")
    print(f"alpha_{name} implicit forward {alphas_fwd[-1][axis, axis]:.6f} a.u.")
    print(f"alpha_{name} implicit reverse {alphas_rev[-1][axis, axis]:.6f} a.u.")
    print(f"alpha_{name} field slope of dipole {alpha_dip[axis]:.6f} a.u.")
    print(f"alpha_{name} field curvature of energy {alpha_en[axis]:.5f} a.u.")
    print(f"alpha_{name} unrolled, {SHORT} steps {short_reverse[axis, axis]:.6f} a.u.")
    print(f"alpha_{name} finite diff., {SHORT} steps {short_fd[axis]:.6f} a.u.")
    print(f"largest tangent factor seen by {name[0]} field {radius[axis]:.4f}")
print(f"alpha isotropic {iso:.5f} a.u. = {iso * BOHR**3:.5f} angstrom^3")
print(f"range of j: {j_val[0]:.4f} to {j_val[-1]:.4f}")
print("step: density error, |xx error|, |zz error| (a.u.), unrolled")
for k in (5, 10, 15, 20, 30):
    d_err = np.linalg.norm(densities[k - 1] - p_conv)
    a_err = np.abs(alphas_unr[k - 1] - alpha_cphf)
    print(f"  {k:2d}: {d_err:.1e}  {a_err[0, 0]:.1e}  {a_err[2, 2]:.1e}")
print(f"target error in alpha {TARGET:.0e} a.u.; steps needed:")
print(f"  implicit forward {m_fwd}, implicit reverse {m_rev} (Krylov)")
print(f"  unrolled from guess {k_unr}, from converged density {k_frozen}")
print("response two-electron builds for the full tensor:")
print(f"  implicit forward {builds_fwd}, implicit reverse {builds_rev}")
print(f"  unrolled forward {builds_unr_fwd}, unrolled reverse {builds_unr_rev}")
print(f"numbers stored by unrolled reverse {tape_numbers}")
print(f"independent elements of h {n * (n + 1) // 2}")
print(f"z-dipole slope, change of h: reverse {slope_reverse:.7f} a.u.")
print(f"z-dipole slope, change of h: finite diff. {slope_fd:.7f} a.u.")
print(f"e-pair energy {eps[pair]:.5f} hartree; computed gap {pair_gap:.0e} hartree")
print(f"e-pair splitting per x field {split_rate:.5f} a.u.")
print(f"eigenvector route, zero field: rotation {np.nanmax(naive_rotation):.0e} a.u.")
print(f"eigenvector route, zero field: error in P' {np.max(naive_error):.0e} a.u.")
for bias, gap_b, rot_b, alpha_b in lifted:
    print(f"x field {bias:.0e} a.u.: e-pair gap {gap_b:.4e} hartree")
    print(f"  rotation {rot_b:.5e} a.u.; alpha_yy {alpha_b:.6f} a.u.")
print("PASS")
```

Running it gives:

```
N-H bond 1.01 angstrom; H-N-H angle 107.0 degree
basis functions 36; occupied 5; occ-virt pairs 155
damping MIX 0.8; SCF steps to 1e-12: 46
RHF energy -56.200638 hartree
HOMO-LUMO gap 0.46958 hartree
alpha_xx uncoupled 8.11846 a.u.
alpha_xx CPHF 10.063655 a.u.
alpha_xx implicit forward 10.063655 a.u.
alpha_xx implicit reverse 10.063655 a.u.
alpha_xx field slope of dipole 10.063655 a.u.
alpha_xx field curvature of energy 10.06365 a.u.
alpha_xx unrolled, 6 steps 10.029341 a.u.
alpha_xx finite diff., 6 steps 10.029341 a.u.
largest tangent factor seen by x field 0.5879
alpha_zz uncoupled 7.45070 a.u.
alpha_zz CPHF 9.888496 a.u.
alpha_zz implicit forward 9.888496 a.u.
alpha_zz implicit reverse 9.888496 a.u.
alpha_zz field slope of dipole 9.888494 a.u.
alpha_zz field curvature of energy 9.88850 a.u.
alpha_zz unrolled, 6 steps 9.814033 a.u.
alpha_zz finite diff., 6 steps 9.814033 a.u.
largest tangent factor seen by z field 0.6004
alpha isotropic 10.00527 a.u. = 1.48263 angstrom^3
range of j: -0.5612 to 0.5005
step: density error, |xx error|, |zz error| (a.u.), unrolled
   5: 5.5e-03  7.1e-02  1.4e-01
  10: 3.2e-04  1.8e-03  5.4e-03
  15: 2.4e-05  6.3e-06  9.1e-05
  20: 1.9e-06  8.1e-06  1.6e-05
  30: 1.1e-08  1.1e-07  3.4e-07
target error in alpha 1e-06 a.u.; steps needed:
  implicit forward 8, implicit reverse 9 (Krylov)
  unrolled from guess 28, from converged density 29
response two-electron builds for the full tensor:
  implicit forward 24, implicit reverse 27
  unrolled forward 84, unrolled reverse 84
numbers stored by unrolled reverse 37296
independent elements of h 666
z-dipole slope, change of h: reverse -0.0765158 a.u.
z-dipole slope, change of h: finite diff. -0.0765158 a.u.
e-pair energy -0.63176 hartree; computed gap 2e-16 hartree
e-pair splitting per x field 0.27329 a.u.
eigenvector route, zero field: rotation 6e+14 a.u.
eigenvector route, zero field: error in P' 3e-01 a.u.
x field 1e-03 a.u.: e-pair gap 2.7374e-04 hartree
  rotation 4.97545e+02 a.u.; alpha_yy 10.082005 a.u.
x field 1e-05 a.u.: e-pair gap 2.7330e-06 hartree
  rotation 4.99975e+04 a.u.; alpha_yy 10.063837 a.u.
PASS
```
